# Why the most stable oxide can form inside an alloy

**Question**

I have a nickel alloy with 2 at.% aluminium. Alumina is far more stable than nickel oxide, so I expected that heating the alloy in a little oxygen would cover it with a protective alumina layer. I am told that I may instead find small alumina particles scattered through the metal below the surface. How can the most stable oxide fail to form a scale? Is the thermodynamics wrong, and what decides between the two outcomes?

**Answer**

The thermodynamics is right, but it answers a different question. It says which oxide can form. Where that oxide forms depends on how fast oxygen moves in compared with how fast aluminium moves out.

**What stability tells you**

Call the solvent metal A, the solute B and the stable oxide $BO_\nu$, so that $\nu=3/2$ for alumina counted per Al atom. The reaction is

$$B+\tfrac{\nu}{2}O_2\rightarrow BO_\nu .$$

At equilibrium with pure oxide, $a_B\,p^{\nu/2}$ is constant at a given temperature, where $a_B$ is the activity of B and $p$ the oxygen pressure. For pure B, $a_B=1$ and $p$ equals the dissociation pressure $p_B$, so the constant is $p_B^{\nu/2}$. Let the surface sit at the dissociation pressure $p_A$ of the solvent's own oxide. The smallest activity at which $BO_\nu$ is stable there is

$$a_{\min}=\left(\frac{p_B}{p_A}\right)^{\nu/2}.$$

Take 1000 °C (1273 K) and rough Gibbs energies of formation of −250 kJ per mole of $O_2$ for NiO and −850 kJ for alumina. Then $p=e^{\Delta G/RT}$ gives $5.5\times10^{-11}$ and $1.3\times10^{-35}$ bar, and $a_{\min}=3.4\times10^{-19}$. Aluminium is strongly bound in nickel. With a rough activity coefficient of $10^{-6}$, the threshold mole fraction is $3.4\times10^{-13}$.

Your alloy exceeds this by more than ten orders of magnitude, so alumina should form. But the same condition is met by alloys with a mere trace of aluminium, which could hardly supply a continuous layer. Stability therefore cannot be the criterion for a scale.

**Two diffusion fields meeting at a front**

Let the metal fill $x>0$. I assume a dilute alloy, constant diffusivities $D_O$ and $D_B$, immobile particles that nucleate easily, and a flat surface that does not recede. The dissolved-oxygen mole fraction at the surface is held at $N_s$, and the alloy starts with solute mole fraction $N_{B0}$. Because the oxide is so stable, let dissolved O and B be unable to coexist. Oxygen then occupies $0<x<X(t)$, solute occupies $x>X(t)$, and both vanish at the front $X$, where the oxide precipitates.

For oxygen, try $N_O=F(\eta)$ with $\eta=x/(2\sqrt{D_Ot})$. Then

$$\frac{\partial N_O}{\partial t}=-\frac{\eta}{2t}F',\qquad D_O\frac{\partial^2N_O}{\partial x^2}=\frac{F''}{4t},$$

so the diffusion equation becomes $F''=-2\eta F'$. Hence $F'\propto e^{-\eta^2}$, and $F$ is a constant plus a multiple of $\operatorname{erf}\eta$. The front must stay at a fixed value $\eta=\gamma$, which means $X=2\gamma\sqrt{D_Ot}$. Fitting $N_O=N_s$ at the surface and zero at the front gives

$$N_O=N_s\left[1-\frac{\operatorname{erf}\!\big(x/2\sqrt{D_Ot}\big)}{\operatorname{erf}\gamma}\right].$$

The same argument for the solute, with $N_B=0$ at the front and $N_B\to N_{B0}$ deep inside, gives

$$N_B=N_{B0}\left[1-\frac{\operatorname{erfc}\!\big(x/2\sqrt{D_Bt}\big)}{\operatorname{erfc}u}\right],\qquad u=\frac{X}{2\sqrt{D_Bt}}=\gamma\sqrt{\phi},\quad \phi=\frac{D_O}{D_B}.$$

The number $u$ compares the distance the front has gone with the distance over which solute can diffuse. Large $u$ means that the front outruns the solute.

Differentiating the profiles at $x=X$ gives the inward oxygen flux and the outward solute flux, both in mole-fraction units:

$$J_O=N_s\sqrt{\frac{D_O}{\pi t}}\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma},\qquad
J_B=N_{B0}\sqrt{\frac{D_B}{\pi t}}\frac{e^{-u^2}}{\operatorname{erfc}u}.$$

Each B atom takes $\nu$ oxygen atoms, so $J_O=\nu J_B$. The front's motion adds no term, because both dissolved concentrations are zero there. Dividing through,

$$\frac{N_s}{\nu N_{B0}}=\frac{e^{\gamma^2}\operatorname{erf}\gamma}{\sqrt\phi\,e^{u^2}\operatorname{erfc}u}. \tag{1}$$

**How much oxide is left behind**

Let $f$ be the mole fraction of B fixed as oxide behind the front. In a time $dt$ the front leaves $f\,dX$ of oxide, all supplied by $J_B\,dt$. Since $X=2u\sqrt{D_Bt}$, we have $dX/dt=u\sqrt{D_B/t}$, and therefore

$$f=\frac{J_B}{dX/dt}=\alpha N_{B0},\qquad \alpha=\frac{1}{\sqrt\pi\,u\,e^{u^2}\operatorname{erfc}u}. \tag{2}$$

The outcome depends on $f$, and so on the enrichment factor $\alpha$ together with the aluminium content. To see how $\alpha$ behaves, write $\operatorname{erfc}u=(2/\sqrt\pi)\int_u^\infty e^{-r^2}dr$, substitute $r=u+s$, and then $v=2us$:

$$\frac1\alpha=2u\int_0^\infty e^{-2us-s^2}ds=\int_0^\infty e^{-v-v^2/(4u^2)}dv .$$

The integral rises steadily from 0 to 1 as $u$ grows. So $\alpha$ is always greater than 1 in this model, and it falls as $u$ rises. The two ends are:

- Slow solute, $u\gg1$: expanding the integrand gives $1/\alpha\approx1-1/(2u^2)$. The aluminium is oxidized almost where it stood, with little enrichment.
- Fast solute, $u\ll1$: here $e^{u^2}\operatorname{erfc}u\to1$, so $\alpha\approx1/(\sqrt\pi u)$. Solute streams to a sluggish front and piles up there as oxide.

Equation (2) also says $1/(e^{u^2}\operatorname{erfc}u)=\sqrt\pi\,u\alpha$. Putting this into (1), with $u/\sqrt\phi=\gamma$, gives

$$\frac{N_s}{\nu N_{B0}}=\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma\;\alpha .$$

When little oxygen dissolves, $\gamma\ll1$ and $e^{\gamma^2}\operatorname{erf}\gamma\approx2\gamma/\sqrt\pi$. The right side becomes $2\gamma^2\alpha$, so

$$X^2=4\gamma^2D_Ot\approx\frac{2N_sD_Ot}{\nu\alpha N_{B0}}=\frac{2N_sD_Ot}{\nu f}. \tag{3}$$

Multiplying $\gamma^2=N_s/(2\nu\alpha N_{B0})$ by $\phi$ gives the companion relation

$$u^2\alpha\approx\frac S2,\qquad S=\frac{N_sD_O}{\nu N_{B0}D_B}. \tag{4}$$

By (2), $u^2\alpha=u/(\sqrt\pi\,e^{u^2}\operatorname{erfc}u)$. This rises with $u$, because $e^{u^2}\operatorname{erfc}u$ falls. The ratio $S$ of oxygen supply to solute supply therefore fixes $u$. The stability of the oxide does not appear in it, once the oxide is stable enough for O and B not to coexist.

**Your alloy**

These are rough values for nickel–aluminium at 1000 °C and the Ni/NiO oxygen pressure: $N_s=5\times10^{-4}$, $D_O=10^{-8}$ cm²/s, $D_B=2\times10^{-11}$ cm²/s. With $N_{B0}=0.02$,

$$S=\frac{5.0\times10^{-12}}{6.0\times10^{-13}}\approx8.3 .$$

Oxygen wins clearly. The left side of (1) is $5\times10^{-4}/(1.5\times0.02)=0.0167$, and with $\phi=500$ its solution is $\gamma=0.0864$, $u=1.93$, $\alpha=1.11$. After 100 h, or $3.6\times10^5$ s,

$$X=2(0.0864)\sqrt{10^{-8}\times3.6\times10^5}\ \text{cm}\approx104\ \mu\text{m}\quad(1.04\times10^{-4}\ \text{m}).$$

Setting $\alpha=1$ in (3) gives 110 µm, about 6% above the full solution, because it ignores the enrichment.

The oxide occupies a volume fraction $g=fV_{ox}/V_m$, measured against the original alloy volume. With molar volumes $V_{ox}=12.8$ cm³ per mole of $AlO_{3/2}$ and $V_m=7.0$ cm³ for the alloy,

$$g=1.11\times0.02\times\frac{12.8}{7.0}\approx0.041 .$$

In this model the first oxide does form at the surface, since $X=0$ at $t=0$ (in real nickel at the Ni/NiO pressure the stable oxide right at the surface is the spinel discussed below). But it fills about 4% of the volume, oxygen passes between the particles, and the front moves on. In this model $g$ is the same at every depth, so waiting longer thickens the zone without closing it.

**When a layer can start**

A layer can begin when the particles are dense enough to join and choke the oxygen path. I take this to happen at $g^*=0.3$, a rough empirical value that comes from silver–indium alloys and is only assumed to carry over to nickel–aluminium. Reaching it marks the onset of a layer. Whether the layer then survives is a separate question about its growth rate and its solute supply.

The critical content $N_{crit}$ satisfies

$$\alpha N_{crit}\frac{V_{ox}}{V_m}=g^* .$$

There is one solution: raising $N_{B0}$ lowers $S$, hence lowers $u$ and raises $\alpha$, so $g$ increases with $N_{B0}$. For $u\ll1$, inserting $\alpha\approx1/(\sqrt\pi u)$ in (4) gives $u\approx\sqrt\pi S/2$, hence $\alpha\approx2/(\pi S)$. The condition becomes

$$\frac{2\nu N_{crit}^2D_B}{\pi N_sD_O}\frac{V_{ox}}{V_m}=g^*
\quad\Rightarrow\quad
N_{crit}=\left[\frac{\pi g^*}{2\nu}\frac{N_sD_OV_m}{D_BV_{ox}}\right]^{1/2}. \tag{5}$$

This shows the trends well: less dissolved oxygen or faster solute favours a scale. As a number it needs care. Since $\alpha>1$, the full solution must lie below $g^*V_m/V_{ox}$, which is 16.4 at.% here. Formula (5) gives 20.7 at.%, above that ceiling, so its assumption $u\ll1$ has failed. The full solution is 10.8 at.%, with $u=0.71$ and $\alpha=1.52$. Your 2 at.% is well below it.

**Is solute supply really the cause?**

Two changes to the same 2 at.% alloy separate the possible causes.

First, keep every transport parameter and the surface oxygen content fixed, and make the oxide less stable. This needs a calculation in which O and B can coexist. If $q$ is the local rate of precipitation, then

$$\frac{\partial N_O}{\partial t}=D_O\frac{\partial^2N_O}{\partial x^2}-\nu q,\qquad
\frac{\partial N_B}{\partial t}=D_B\frac{\partial^2N_B}{\partial x^2}-q .$$

Subtracting $\nu$ times the second equation removes $q$:

$$\frac{\partial}{\partial t}(N_O-\nu N_B)=\frac{\partial^2}{\partial x^2}(D_ON_O-\nu D_BN_B).$$

Together with local equilibrium, $N_BN_O^\nu=K$, this can be solved numerically without building a front or a $\sqrt t$ law into the equations. The front is then located where $N_O=\nu N_B$, and the depths below come from the slope of a straight-line fit of its computed position against $\sqrt t$. With the stability threshold estimated above, the depth is 103.7 µm. Raising that threshold about 29,000 times, to a mole fraction of $10^{-8}$, changes the depth to 102.1 µm, while the precipitated fraction, which is what decides a scale, stays at 2.22 at.%. In the limit where O and B cannot coexist, the numerical depth and precipitated fraction are 103.7 µm and 2.22 at.%, in agreement with (1) and (2).

Second, keep the oxide, the composition and the oxygen supply fixed, and let only aluminium diffuse faster. The blocking fraction is reached when $D_B$ is $1.8\times10^{-9}$ cm²/s, about 91 times its original value. Then $\alpha=8.2$, and the numerical solution also gives $g=0.300$. So within this model, at this composition and oxygen supply, it is the slow diffusion of aluminium that keeps the oxide inside, and not a lack of stability.

At this threshold the calculated zone, if it kept growing unblocked for 100 h, would be 38 µm deep. The 10.8 at.% alloy with ordinary diffusion gives the same depth. Equation (3) explains why: both cases have the same oxide fraction $f$ and the same oxygen supply.

**How far to trust the numbers for real nickel**

Dilute nickel–aluminium alloys do oxidize internally, and nickel alloys richer in aluminium can grow alumina scales, so the model has the right two regimes. The 10.8 at.% boundary is much less certain than its digits suggest. Changing one thing at a time:

- Choosing $g^*=0.2$ or $0.4$ moves it to 7.9 or 13.4 at.%.
- In the outer part of the zone, where enough oxygen is dissolved, the spinel $NiAl_2O_4$ can also form. If all the oxide were spinel, with $\nu=2$ and roughly 20 cm³ per mole of Al, the boundary would fall to 7.2 at.%, and the depth in your alloy to about 89 µm. This is the largest single shift in this list.
- Particles obstruct oxygen. For impermeable spheres the flow factor is $(1-g)/(1+g/2)$, or 0.94 in your alloy, which reduces the depth to 100 µm. At $g^*$ the factor is 0.61 and the boundary drops to 9.5 at.%. Internal alumina in nickel often grows as rods or plates along the diffusion direction; for rods the factor is $1-g$, which gives 101 µm and 9.9 at.%. Oxygen may also travel quickly along the interfaces between particles and metal. That would act the other way, deepening the zone and raising the boundary, and it is not estimated here.
- Grain boundaries carry extra aluminium. For 200 µm grains, 0.5 nm boundaries and a diffusivity ratio of $5\times10^4$, all rough, even sharing would multiply $D_B$ by 1.4 and give 10.0 at.%. Even sharing is doubtful, since $\sqrt{D_Bt}\approx27$ µm is smaller than a grain.
- At 800 °C the boundary rises to 12.9 at.%. This shows only the trend, because it is near the limit of what nickel can hold in solution at that temperature. The rough activation energies are 55 kJ/mol for oxygen solution, 165 for oxygen diffusion and 270 for aluminium diffusion, so $N_sD_O/D_B$ varies as $e^{+50\,\text{kJ/mol}/RT}$ and grows on cooling.

Oxide also takes more room than the metal it replaces. Counting the expansion, $g^*=0.3$ is a true volume fraction of about 0.26, if each aluminium atom that arrives displaces a nickel atom. The model leaves out the stress this causes, difficult nucleation, and any change of $D_B$ with composition, which may matter near 10 at.%. In air, nickel oxide would also grow on the outside and the metal surface would recede; the calculation applies to a surface held at the Ni/NiO pressure, where that growth is absent.

The transport values are themselves rough: a factor of 3 either way in $N_sD_O/D_B$ moves the boundary to 7.9 or 13.3 at.%, and a factor of 10 to 5.2 or 15.1 at.%. Taking spinel, $g^*=0.2$, obstruction and grain boundaries together gives 4.5 at.%. All of these lie above your 2 at.%, so internal oxide is the expected result under these conditions. To move towards a scale, add aluminium, lower the dissolved oxygen at the surface, or speed up aluminium transport. If the alloy stays at 2 at.%, either of the last two alone would have to change by a factor of about 90 in this model with $g^*=0.3$ and alumina, even to start a layer. The factor is about 55 or 127 for $g^*=0.2$ or $0.4$, and about 40 if the oxide is spinel. The numerical output below lists the values used.

## Calculated quantities

```
Temperature 1273.15 K; time 100 h
Al content 2.0 at.%; surface O 0.050 at.%
D_O 1.0e-08, D_Al 2.0e-11 cm2/s; ratio phi 500
nu 1.5; V_m 7.0, V_ox 12.8 cm3/mol; g* 0.3
Gibbs energies NiO -250, Al2O3 -850 kJ/mol O2
Dissociation pressures NiO 5.5e-11, Al2O3 1.3e-35 bar
Al activity coefficient 1e-06
Minimum Al activity 3.4e-19; mole fraction 3.4e-13
N_s*D_O 5.00e-12; nu*N_B*D_B 6.00e-13 cm2/s
N_s/(nu*N_B) 0.01667
gamma 0.08639; u 1.932; alpha 1.111
Depth, front equation 103.7 um = 1.037e-04 m
Depth, slow-solute limit 109.5 um
Depth, numerical 103.7 um
Precipitated fraction 2.222; numerical 2.222 at.%
Precipitate volume fraction 0.0406
Critical Al, full solution 10.80 at.%
Critical Al, square-root limit 20.72 at.%
Ceiling g*V_m/V_ox 16.41 at.%
At critical Al: u 0.712; alpha 1.520
At critical Al: depth 38.2 um, numerical 38.3 um
At critical Al: numerical volume fraction 0.3000
D_Al for blocking in example alloy 1.82e-09 cm2/s
Required speed-up of Al 91 times
With fast Al: u 0.0747; alpha 8.20
With fast Al: depth 38.2 um, numerical 38.3 um
With fast Al: numerical volume fraction 0.3000
Depth with real solubility 103.7 um (numerical)
Depth with threshold 1e-08: 102.1 um (numerical)
Threshold raised 2.9e+04 times in that test
Particles as obstacles: O flow factor 0.940, depth 100.2 um
Obstacles at g*: factor 0.609, critical Al 9.51 at.%
Volume fraction at threshold with expansion 0.264
Spinel: nu 2.0, volume 20.0 cm3/mol Al
Spinel: depth 88.5 um, critical 7.17 at.%
Grain size 200 um; boundary width 0.5 nm
Boundary/lattice diffusivity ratio 5e+04
Boundaries: D_Al factor 1.375, critical 9.97 at.%
Activation energies: O solution 55, O diffusion 165, Al 270 kJ/mol
At 1073.15 K: critical Al 12.88 at.%
If g* is 0.2: critical Al 7.87 at.%
If g* is 0.4: critical Al 13.40 at.%
```
